# Radial Dirac Equations and Powers at Point and Finite Nuclei, part 2

One electron moves in a fixed central potential $V(r)$ and obeys the Dirac equation. The problem is how its wavefunction behaves near the centre of a point nucleus, where $V=-Z/r$, and how a finite nuclear radius $R$ changes this. Hartree atomic units are used, with $c=1/\alpha=137.036$, where $\alpha$ is the fine-structure constant. $Z$ is the nuclear charge, $j$ the total angular momentum and $l$ the orbital momentum of the upper spinor. With spin-angle functions $\chi_{\kappa m}$, the wavefunction is

$$\Psi=\frac1r\begin{pmatrix}P(r)\,\chi_{\kappa m}\\ iQ(r)\,\chi_{-\kappa m}\end{pmatrix},\qquad \int_0^\infty(P^2+Q^2)\,dr=1.$$

The radial Dirac equations are

$$P'=-\frac\kappa rP+\left[2c+\frac{\varepsilon-V}{c}\right]Q,\qquad Q'=\frac\kappa rQ-\frac{\varepsilon-V}{c}P.$$

For the point nucleus, the solutions near the origin behave as $r^{\pm\gamma}$, where

$$\gamma=\sqrt{\kappa^2-(Z\alpha)^2},\qquad \frac{q_0}{p_0}=s_\pm=\frac{\kappa\pm\gamma}{\zeta},\qquad \zeta=Z/c.$$

Here $p_0$ and $q_0$ are the leading coefficients of $P$ and $Q$. For $|\kappa|=1$, $\gamma=\tfrac12$ at $Z=118.68$ and $\gamma=0$ at $Z=137.04$. Between these charges both solutions are normalizable at the origin, so normalization alone does not choose between them.

For positive $\kappa$ and weak coupling, the first two terms in $P$ are equal at the crossing distance

$$r\simeq\frac{(2\kappa+1)Z}{4\kappa c^2}.$$

The point-nucleus $1s$ state, with $\kappa=-1$, is

$$P_0=Ar^\gamma e^{-Zr},\qquad Q_0=s_+P_0,\qquad s_+=\frac{\gamma-1}{\zeta},$$

$$\varepsilon_0=c^2(\gamma-1),\qquad A^2=\frac{(2Z)^{2\gamma+1}(1+\gamma)}{2\,\Gamma(2\gamma+1)}.$$

Its electron density $(P_0^2+Q_0^2)/(4\pi r^2)$ diverges at the point charge.

The example is a one-electron model ion with $Z=80$, for which $\zeta=0.58379$, $\gamma=0.81191$ for $|\kappa|=1$, and $\varepsilon_0=-3532.19$ hartree.

## The finite nucleus and the return of integer powers

The symbols carried over are $P$ and $Q$, the radial functions of the upper and lower spinors; $\kappa=-(l+1)$ for $j=l+\tfrac12$ and $\kappa=l$ for $j=l-\tfrac12$; the energy $\varepsilon$ without rest energy; and $\zeta=Z/c=Z\alpha$. They obey

$$P'=-\frac\kappa rP+\left[2c+\frac{\varepsilon-V}{c}\right]Q,\qquad Q'=\frac\kappa rQ-\frac{\varepsilon-V}{c}P.$$

For a point nucleus the scale-free solutions are $r^{\pm\gamma}$, with $\gamma=\sqrt{\kappa^2-\zeta^2}$ and $Q/P=s_\pm=(\kappa\pm\gamma)/\zeta$. The point $1s$ state is $P_0=Ar^\gamma e^{-Zr}$, $Q_0=s_+P_0$, with energy $\varepsilon_0=c^2(\gamma-1)$.

Now spread the nuclear charge over a sphere with a finite density at its centre. Gauss's law gives $V'(r)=Z_{\rm in}(r)/r^2$, where $Z_{\rm in}$ is the charge inside radius $r$. Near the centre $Z_{\rm in}\propto r^3$, so $V'\propto r$ and $V$ stays finite. The product $rV$, which supplied the constant $\zeta$ in the point problem, goes to zero.

Assume that $V$ has a convergent power series at $r=0$, and write

$$2c+\frac{\varepsilon-V}{c}=\sum_{k\ge0}a_kr^k,\qquad\frac{\varepsilon-V}{c}=\sum_{k\ge0}b_kr^k.$$

With $P=r^\sigma\sum p_nr^n$ and $Q=r^\sigma\sum q_nr^n$, comparison of equal powers gives

$$(\sigma+n+\kappa)p_n=\sum_{k=0}^{n-1}a_kq_{n-1-k},$$

$$(\sigma+n-\kappa)q_n=-\sum_{k=0}^{n-1}b_kp_{n-1-k}.$$

At $n=0$ the right sides are empty, so $\sigma=-\kappa$ with $q_0=0$, or $\sigma=\kappa$ with $p_0=0$. The two exponents are $\pm|\kappa|$. For $\sigma=|\kappa|$, the factors on the left at $n\ge1$ are $n$ and $n+2|\kappa|$ in some order. Neither vanishes. All coefficients follow without a logarithm, and every power is an integer. The other solution starts as $r^{-|\kappa|}$ and is not normalizable for any allowed $\kappa$, whatever the nuclear charge. The ambiguity of the strongly charged point nucleus is absent.

For $\kappa<0$, $p_0$ is free and the first lower coefficient is $q_1=-b_0p_0/(2|\kappa|+1)$. Thus

$$P\sim r^{|\kappa|},\qquad\frac{Q}{rP}\to-\frac{\varepsilon-V(0)}{c(2|\kappa|+1)}.$$

For $\kappa>0$, $q_0$ is free and $p_1=a_0q_0/(2\kappa+1)$:

$$Q\sim r^\kappa,\qquad\frac{P}{rQ}\to\frac{2c+[\varepsilon-V(0)]/c}{2\kappa+1}.$$

If $a_0$ and $b_0$ are nonzero, both cases are summarized by $P\sim r^{l+1}$ and $Q\sim r^{l'+1}$, where $l'$ is the orbital momentum of the lower spinor. These are the powers of free spherical waves. At $Z=80$ the exponents of $(P,Q)$ change from $(0.812,0.812)$ to $(1,2)$ for $\kappa=-1$ and to $(2,1)$ for $\kappa=+1$. For $\kappa=-2$ and $+2$ they change from $(1.913,1.913)$ to $(2,3)$ and $(3,2)$. The program tests these powers for a uniform and a Gaussian charge, starting from generic initial values.

The analytic condition matters for the later terms. If the charge density contained a term $r^{1/2}$, Gauss's law would put $r^{5/2}$ into $V$, and noninteger powers would enter the series after the leading term.

A uniform sphere of radius $R$ shows how the inner and outer laws connect. Inside, $Z_{\rm in}=Zr^3/R^3$ and $V'=Zr/R^3$. Integration from $r$ to the surface, where $V=-Z/R$, gives

$$V=-\frac{Z}{2R}\left(3-\frac{r^2}{R^2}\right),\qquad r\le R.$$

Take $\kappa=-1$ and measure distance by $x=r/R$. Multiplied by $R$, the radial equations become

$$\frac{dP}{dx}=\frac Px+\left(A_0-\frac\zeta2x^2\right)Q,\qquad\frac{dQ}{dx}=-\frac Qx-\left(B_0-\frac\zeta2x^2\right)P,$$

$$A_0=R\left(2c+\frac\varepsilon c\right)+\frac{3\zeta}2,\qquad B_0=\frac{R\varepsilon}c+\frac{3\zeta}2.$$

Because the potential contains even powers of $x$, the solution has the form $P=x\sum p_nx^{2n}$, $Q=x^2\sum q_nx^{2n}$. Equating powers gives the recurrence

$$2np_n=A_0q_{n-1}-\frac\zeta2q_{n-2},\qquad(2n+3)q_n=-B_0p_n+\frac\zeta2p_{n-1},$$

with coefficients of negative index set to zero. The quantity passed to the outside is the surface ratio $\lambda=Q(R)/P(R)$.

For the example take the round value $R=10^{-4}$ bohr, or 5.29 fm. Then $2cR=0.0274$, while $3\zeta/2=0.876$. Mass and energy are small corrections inside this nucleus. Without them the series gives $\lambda=-0.24245$; the actual $1s$ state has $-0.24187$.

Just outside, in the same approximation, both point solutions are allowed, since neither is continued to the origin:

$$P\propto x^\gamma+bx^{-\gamma},\qquad Q\propto s_+x^\gamma+bs_-x^{-\gamma}.$$

At $x=1$ their ratio must equal $\lambda$, so $\lambda(1+b)=s_++bs_-$, and

$$b=\frac{s_+-\lambda}{\lambda-s_-}.$$

With $s_+=-0.32220$ and $s_-=-3.10370$, this gives $b=-0.07975/2.86126=-0.02787$. At the surface the irregular solution has the opposite sign to the regular one. In $P$ it is about 3% of the regular part. In $Q$ the ratio is $bs_-/s_+=-0.27$, about 27%, and this larger admixture moves $Q/P$ from $s_+$ to $\lambda$.

The sign holds for every $0<\zeta<1$ in this model. Let $u=Q/P$ and $w=-rV/c$. Without mass and energy, $rP'=P+wQ$ and $rQ'=-Q-wP$, so

$$ru'=\frac{rQ'}P-u\frac{rP'}P=-2u-w(1+u^2).$$

Inside the sphere $w=(\zeta/2)(3x-x^3)$ rises from zero to $\zeta$. The numbers $s_\pm$ are the roots of $2s+\zeta(1+s^2)=0$. Put $d=u-s_+$; subtraction of this root equation then gives

$$rd'=-[2+w(u+s_+)]\,d+(\zeta-w)(1+s_+^2).$$

At the centre $u=0$, so $d=-s_+>0$. The last term is positive inside the sphere, and a linear equation with a positive source cannot bring a positive $d$ to zero. Also, at $u=0$ the slope of $u$ is negative, so $u$ cannot become positive. Hence $s_+<\lambda<0$. Since $s_+>s_-$, the denominator of $b$ is positive and its numerator negative: $b$ is finite and negative.

This result settles which point solution is the limit of a small nucleus. At fixed $r$, the irregular part relative to the regular part is $b(R/r)^{2\gamma}$ in $P$, and the same quantity times the constant $s_-/s_+$ in $Q$. As $R\to0$, $b$ tends to its massless value and the ratio vanishes for any $\gamma>0$. For $\kappa=-1$ and the uniform sphere, the limit therefore selects $r^\gamma$ even for $0<\gamma<\tfrac12$, where normalization cannot.

The change of power can be followed through the local exponent $d\ln P/d\ln r$. For the finite $1s$ state it is 1.0000 at $r=0.001R$, 0.9974 at $0.1R$, and 0.8528 at the surface. For $Q$ the corresponding values are 2.0000, 1.9944 and 1.4030. The surface value for $P$ follows from its radial equation:

$$1+\left(2cR+\frac{R\varepsilon}{c}+\zeta\right)\lambda=1-0.6086\times0.2419=0.8528.$$

At $10R$ the exponent of $P$ is 0.7337, against $\gamma-Zr=0.7319$ for the point state, and at $50R$ the two are 0.4124 and 0.4119. The finite solution has joined the point solution, but neither has the constant exponent 0.812 there. For the $1s$ state a clear $r^\gamma$ region needs $R\ll r\ll1/Z$. For positive $\kappa$ the radius must also lie well inside the crossing distance of order $Z/c^2$ found earlier, which at small $Z$ is the shorter length. Here $1/Z=125R$, and the exponential factor already lowers the exponent by 0.08 at $10R$. The pure power is a limiting law between two lengths that are not far enough apart in this example.

The electron density shows the cure of the divergence. The point state has $1.04\times10^6$ bohr$^{-3}$ at $r=R$ and $1.43\times10^7$ bohr$^{-3}$ at $r=0.001R$, and continues to rise inward. The finite state has a definite central value of $1.09\times10^6$ bohr$^{-3}$. This is still 6.7 times the Schrödinger value $Z^3/\pi=1.63\times10^5$ bohr$^{-3}$. A finite nucleus removes the noninteger power at the centre, but not the relativistic concentration of the electron around it.

The energy also changes, and the irregular admixture determines by how much. Let $P,Q,\varepsilon$ denote the finite-nucleus $1s$ state. Outside the sphere both states have the same potential. Define $W=P_0Q-Q_0P$. In

$$W'=P_0'Q+P_0Q'-Q_0'P-Q_0P'$$

insert the four radial equations. The terms with $\kappa/r$ cancel in pairs, as do those with $2c$ and $V$. What remains is

$$W'=-\frac{\varepsilon-\varepsilon_0}{c}(P_0P+Q_0Q).$$

Integrate from $R$ to infinity, where both bound states vanish. With $\Delta\varepsilon=\varepsilon-\varepsilon_0$,

$$\Delta\varepsilon=\frac{c\,[P_0Q-Q_0P]_{r=R}}{\int_R^\infty(P_0P+Q_0Q)\,dr}.$$

This is an identity of the model, with no expansion in $R$. The amplitude of the finite state cancels between numerator and denominator. Choose it so that the regular part matches the point state at small distance. As $R\to0$ the denominator tends to one, and at the surface

$$P_0\simeq AR^\gamma,\quad P\simeq AR^\gamma(1+b),\quad Q\simeq AR^\gamma(s_++bs_-).$$

In $P_0Q-Q_0P$ the terms without $b$ cancel, leaving $A^2R^{2\gamma}b(s_--s_+)$. Since $s_+-s_-=2\gamma/\zeta$ and $c/\zeta=c^2/Z$,

$$\Delta\varepsilon\simeq-\frac{2\gamma c^2}{Z}\,b\,A^2R^{2\gamma}.$$

The shift is upward because $b<0$: spreading the charge weakens the attraction inside the nucleus. For the example, $2\gamma c^2/Z=381.2$, $A^2=3.778\times10^5$ and $R^{2\gamma}=3.197\times10^{-7}$ in atomic units. Their product with $-b=0.02787$ is 1.283 hartree. Direct solution of the radial equations gives $\varepsilon=-3530.926$ hartree and

$$\Delta\varepsilon=1.2665\ \text{hartree}=34.46\ \text{eV}.$$

The exact identity reproduces this shift. The small-radius law is 1.3% above it. At $R=10^{-5}$ and $10^{-6}$ bohr the excess falls to 0.13% and 0.013%, each relative to the direct result. Between these two radii the shift grows with a measured power of 1.6233, close to $2\gamma=1.6238$. The noninteger exponent thus survives in the dependence on nuclear size, although the wavefunction at the centre has integer powers.

For $\zeta\to0$ the law must recover the Schrödinger result. Then $\gamma\to1$, $s_+\to-\zeta/2$ and $s_-\to-2/\zeta$. The recurrence gives $p_0=1$, $q_0=-\zeta/2$ and $q_1=\zeta/10$ to first order, hence $\lambda\to-2\zeta/5$. It follows that

$$b\to\frac{-\zeta/2+2\zeta/5}{2/\zeta}=-\frac{\zeta^2}{20},\qquad A^2\to4Z^3,$$

and therefore

$$\Delta\varepsilon\to\frac{2c^2}{Z}\,\frac{\zeta^2}{20}\,4Z^3R^2=\frac25Z^4R^2.$$

At $Z=80$ this leading-order formula gives 0.1638 hartree, so the relativistic shift is 7.7 times larger (7.8 times the full Schrödinger shift of 0.1622 hartree for the same sphere). Most of the increase comes from the amplitude at the surface: $A^2R^{2\gamma}=0.1208$, against $4Z^3R^2=0.0205$, is a factor of 5.9. The remaining coefficient in the small-radius law rises from 8 to 10.6, a factor of 1.3. The Schrödinger limit requires more than small $\zeta^2$. Since $R^{2\gamma-2}\simeq R^{-\zeta^2}$, the product $\zeta^2|\ln(ZR)|$ must also be small, because a weak noninteger power can accumulate a large factor over many decades of distance.

These energies belong to one electron around a fixed, uniformly charged sphere of the chosen round radius. They are not the shift in mercury: its root-mean-square charge radius of about 5.46 fm corresponds to a sphere of about 7.06 fm, for which the same model gives 2.01 hartree, or about 55 eV. The shape of the charge also enters: a Gaussian distribution with the same root-mean-square radius lowers the shift by about 1%. Other electrons, nuclear motion and radiative corrections are outside the model. The integer powers rest on less: a central potential that is finite and analytic at the origin. The value of $R$ affects where they give way to the outer solution and how large the energy shift is, but not the powers themselves.

## Numbers as computed

```
speed of light c = 137.035999 a.u.
nuclear charge Z = 80 (dimensionless)
nuclear radius R = 1.0e-04 bohr = 5.2918 fm
zeta = Z/c = 0.583788 (dimensionless)
gamma for |kappa|=1 = 0.811906 (dimensionless)
Z where gamma=1/2, |kappa|=1: 118.677
Z where gamma=0, |kappa|=1: 137.036
largest spinor-identity error = 2.9e-12
Powers at the origin, Z=80 (dimensionless):
kappa=-1: gamma=0.811906, point P 0.811906, finite P 1.00000, Q 2.00000
kappa=+1: gamma=0.811906, point P 0.811906, finite P 2.00000, Q 1.00000
kappa=-2: gamma=1.912901, point P 1.912901, finite P 2.00000, Q 3.00000
kappa=+2: gamma=1.912901, point P 1.912901, finite P 3.00000, Q 2.00000
regular ratio s_plus = -0.322196
irregular ratio s_minus = -3.103704
surface Q/P, massless limit = -0.242446
surface Q/P, actual 1s state = -0.241870
irregular fraction b at surface = -0.027872
Local powers in finite-nucleus 1s (dimensionless):
r/R=0.001: P 1.00000, Q 2.00000, point P 0.81190
r/R=0.1: P 0.99739, Q 1.99441, point P 0.81111
r/R=1: P 0.85279, Q 1.40300, point P 0.80391
r/R=10: P 0.73368, Q 0.74349, point P 0.73191
r/R=50: P 0.41239, Q 0.41324, point P 0.41191
point 1s energy, formula = -3532.192093 hartree
point 1s energy, shooting = -3532.192093 hartree
finite 1s energy, shooting = -3530.925551 hartree
1s shift = 1.266542 hartree = 34.4644 eV
shift from exact identity = 1.266542 hartree
point amplitude squared A^2 = 3.777946e+05 a.u.
R=1e-04 bohr: shift 1.266542e+00, small-R law 1.283208e+00 hartree
R=1e-05 bohr: shift 3.047374e-02, small-R law 3.051302e-02 hartree
R=1e-06 bohr: shift 7.254668e-04, small-R law 7.255598e-04 hartree
measured radius power of shift = 1.62331
predicted power 2*gamma = 1.62381
nonrelativistic shift = 0.163840 hartree
relativistic/nonrelativistic shift = 7.7304
finite-nucleus density at r=0 = 1.085750e+06 bohr^-3
point density at r=R = 1.044104e+06 bohr^-3
point density at r=0.001R = 1.426427e+07 bohr^-3
nonrelativistic density at r=0 = 1.629747e+05 bohr^-3
```
